# The Demagnetizing Trace Rule and the Uniformly Magnetized Cube, part 2

Can the shape of a small magnetic body hold a bit by giving its magnetization a preferred direction? Consider a body of volume \(V\) and surface \(S\), with outward normal \(\mathbf n\) and uniform magnetization \(\mathbf M\). Gaussian units are used, with \(\mathbf B=\mathbf H+4\pi\mathbf M\), no free currents and no applied field. Repeated indices are summed, and primes mark source points. With \(F(\mathbf r)=\int_V d^3r'/|\mathbf r-\mathbf r'|\), the body's own field \(\mathbf H\) and local demagnetizing tensor \(N_{ij}\) obey

\[
H_i=M_j\,\partial_i\partial_jF=-4\pi N_{ij}M_j,\qquad
N_{ij}(\mathbf r)=-\frac1{4\pi}\,\partial_i\partial_jF(\mathbf r).
\tag{4}
\]

\[
\partial_jF=-\oint_S\frac{n'_j\,dS'}{|\mathbf r-\mathbf r'|},
\tag{6}
\]

The volume average and the magnetostatic energy are

\[
\langle N_{ij}\rangle=\frac1V\int_V N_{ij}(\mathbf r)\,d^3r .
\tag{12}
\]

\[
E=-\frac12\int_V\mathbf M\cdot\mathbf H\,d^3r
=2\pi V\,M_i\langle N_{ij}\rangle M_j .
\tag{15}
\]

The energy cannot be negative, since

\[
\int_{\text{all space}}\mathbf B\cdot\mathbf H\,d^3r=0,
\qquad
E=\frac1{8\pi}\int_{\text{all space}}H^2\,d^3r\ge0 .
\tag{16}
\]

The local trace \(N_{ii}\) is one inside any body and zero outside. Averaging gives the trace rule

\[
\langle N_{xx}\rangle+\langle N_{yy}\rangle+\langle N_{zz}\rangle=1 .
\tag{14}
\]

Now take a cube of edge \(L\), centred at the origin with edges along the axes. Half-turns about the axes make \(\langle N_{ij}\rangle\) diagonal, and a \(120^\circ\) turn about a body diagonal makes its diagonal elements equal. With (14),

\[
\boxed{\;\langle N_{ij}\rangle_{\text{cube}}=\tfrac13\,\delta_{ij}\;}
\tag{21}
\]

\[
\langle\mathbf H\rangle=-\frac{4\pi}{3}\mathbf M,\qquad
E=\frac{2\pi}{3}M^2V .
\tag{22}
\]

Locally, \(N_{zz}\) is the solid angle of the two \(z\) faces divided by \(4\pi\). It is one-third on a body diagonal and 0.564 just inside the centre of a \(z\) face. The sideways field follows from

\[
N_{xz}=-\frac1{4\pi}\sum_{\sigma_x,\sigma_y,\sigma_z}
\sigma_x\sigma_z\,\operatorname{arsinh}\frac{d_y}{\sqrt{d_x^2+d_z^2}} .
\tag{26}
\]

Here \(\sigma_i=\pm1\) labels the faces and \(d_i=L/2-\sigma_ir_i\) is the distance to face \(\sigma_i\) (no sum).

The "lopsided egg" in the numerical output is a trace-rule test on the body bounded by

\[
x^2+\frac{y^2}{1.44}+\frac{z^2}{0.64}+0.12\,x^3+0.10\,xyz+0.06\,y^3=1 .
\tag{11}
\]

Its inside and outside points are \((0.15,-0.20,0.10)\) and \((1.5,1.2,0.9)\).

### An average that is not one-third

A narrow pick-up coil wound around the middle of a sample responds to the flux through the midplane rather than to the volume average. For the cube, the average of \(N_{zz}\) over the plane \(z=0\) is 0.2587. The proof of (21) does not apply to it, because the \(120^\circ\) turn carries this plane into a different one. The value one-third belongs to the volume average, and a demagnetizing correction must use the average that matches the measurement.

### Averaged factors of a rectangular box

A box with edges \(a,b,c\) along \(x,y,z\) lacks the \(120^\circ\) turn, and its factors must be calculated. Insert (4) into (12), apply the divergence theorem to the outer derivative, and use (6) for the inner one:

\[
\langle N_{zz}\rangle=-\frac1{4\pi V}\oint_S n_z\,\partial_zF\,dS
=\frac1{4\pi V}\oint_S\oint_S\frac{n_zn'_z\,dS\,dS'}{|\mathbf r-\mathbf r'|}.
\tag{27}
\]

Apart from a constant factor, this is the Coulomb energy of the charged faces, including that of each face by itself. Let \(I(d)\) be the double integral of the inverse distance over two parallel \(a\times b\) rectangles facing each other at separation \(d\). Each face paired with itself contributes \(I(0)\), and there are two of these. The two pairings of opposite faces have \(n_zn'_z=-1\) and contribute \(-2I(c)\). With \(V=abc\),

\[
\langle N_{zz}\rangle=\frac{I(0)-I(c)}{2\pi abc}.
\tag{28}
\]

The integrand depends only on the coordinate differences. For any function of \(|x-x'|\), \(\int_0^a\!\int_0^a f(|x-x'|)\,dx\,dx'=2\int_0^a(a-u)f(u)\,du\), since \(a-u\) is the range left for the smaller coordinate and either coordinate may be the smaller. Using this for both directions,

\[
I(d)=4\int_0^a\!\!\int_0^b\frac{(a-u)(b-v)}{\sqrt{u^2+v^2+d^2}}\,dv\,du .
\tag{29}
\]

The limits are as expected. For a thin plate, \(c\to0\), the difference \(I(0)-I(c)\) approaches \(2\pi ab\,c\), because each point of one face sees the other under the solid angle \(2\pi\); then \(\langle N_{zz}\rangle\to1\). For a long pillar, \(c\to\infty\), the numerator stays finite and \(\langle N_{zz}\rangle\to0\).

For \(a=b=c\), numerical integration of (29) gives 0.33333333, a confirmation of (21) that makes no use of the \(120^\circ\) symmetry. For a box with edges in the ratio 1.0 : 1.3 : 2.1, three separate integrations give factors 0.44407, 0.34488 and 0.21105 along the respective edges. Their sum is 1.00000.

### A 15 nm permalloy cube

Consider a permalloy cube with \(L=15\) nm as a candidate memory element. Rough typical parameters are \(M=800\ \text{emu/cm}^3\) and exchange stiffness \(A=1.3\times10^{-6}\) erg/cm. The results below treat these inputs as exact and keep extra digits so that the arithmetic can be followed; a real sample would not match them to that precision. The field scale is \(4\pi M=10053\) Oe, and by (22) the mean field is

\[
\langle H\rangle=-\tfrac13\,(10053\ \text{Oe})=-3351\ \text{Oe},
\tag{30}
\]

or \(-266.7\) kA/m. With \(\mathbf M\) along \(z\), the field just inside the centre of a \(z\) face is \(-0.564\times10053\approx-5670\) Oe. At a point 1 nm from each of the three faces \(+x,+y,+z\), \(N_{zz}\) is again one-third, since the point lies on a body diagonal. There \(N_{xz}=-0.195\), which gives \(H_x\approx1960\) Oe. By symmetry \(H_y\) is the same, so the sideways field has a magnitude of about \(\sqrt2\times1960\approx2800\) Oe.

The magnetostatic energy is

\[
E=\frac{2\pi}{3}(800)^2(1.5\times10^{-6})^3\ \text{erg}=2.82\ \text{eV}.
\tag{31}
\]

This is large beside the thermal energy \(kT=0.0259\) eV at 300 K, but it does not help to store a bit. It is the same for every direction of \(\mathbf M\), and retention depends on energy differences.

### How tall a pillar must be

Keep the \(15\times15\) nm base and increase the height \(c\). If \(\mathbf M\) stays uniform and makes an angle \(\theta\) with the pillar axis, (15) gives

\[
E(\theta)=2\pi M^2V\left(\langle N_{zz}\rangle\cos^2\theta+\langle N_{xx}\rangle\sin^2\theta\right).
\tag{32}
\]

The square base makes \(\langle N_{xx}\rangle=\langle N_{yy}\rangle\), and the trace rule then fixes both as \((1-\langle N_{zz}\rangle)/2\). The barrier between the two axial directions is the difference between \(\theta=90^\circ\) and \(\theta=0\):

\[
\Delta E=2\pi M^2V\left(\langle N_{xx}\rangle-\langle N_{zz}\rangle\right)
=\pi M^2V\left(1-3\langle N_{zz}\rangle\right).
\tag{33}
\]

It vanishes for the cube. Take as a retention target \(\Delta E=40\,kT\) at 300 K, which is 1.034 eV. This is a criterion for a single bit; a large memory array needs a higher barrier and hence a taller pillar. Solving (33) with (28) gives a height of 20.0 nm, where \(\langle N_{zz}\rangle=0.2723\) and \(\langle N_{xx}\rangle=0.3639\). The arithmetic can be followed directly:

\[
2\pi(800)^2(4.5\times10^{-18})(0.3639-0.2723)\ \text{erg}\approx1.03\ \text{eV}.
\tag{34}
\]

In this model a height one-third greater than the width is enough. At 358 K the same barrier is \(33.5\,kT\), with \(M\) held at its room-temperature value. Any loss of magnetization on heating lowers it further, since \(\Delta E\propto M^2\).

### Small departures from a perfect cube

The vanishing barrier of the cube depends on equal edges. An extra height of 0.5 nm already produces a barrier of 0.095 eV, or \(3.7\,kT\) at 300 K. A nominal cube can therefore have a shape anisotropy set by its fabrication error.

Two other contributions lie outside the shape calculation. With a rough crystal anisotropy constant of 3000 erg/cm³, the constant times the volume is 0.006 eV, well below \(kT\). An interface anisotropy acts on an area instead. A trial value of 0.1 erg/cm² on one base gives 0.14 eV, more than the effect of the height error. Depending on its sign, it favours or opposes magnetization along the normal.

### When the magnetization is allowed to bend

The uneven field also tilts the magnetization locally, and this limits the model even for a perfect cube. Let \(\mathbf u\) be the unit vector along the mean magnetization and \(\mathbf m(\mathbf r)\) a small tilt perpendicular to it, so that the magnetization is \(M(\mathbf u\sqrt{1-m^2}+\mathbf m)\). Exchange costs \(A|\nabla\mathbf m|^2\) per volume to second order.

The magnetostatic energy changes through the altered magnetization and through the altered field. By the reciprocity of dipole interactions these two first-order changes are equal, which cancels the factor \(\tfrac12\) in (15). To leading order the energy change is

\[
W=\int_V\left[A|\nabla\mathbf m|^2-M\,\mathbf H_\perp\!\cdot\mathbf m\right]d^3r ,
\tag{35}
\]

where \(\mathbf H_\perp\) is the part of the uniform-state field perpendicular to \(\mathbf u\). Varying \(\mathbf m\) and integrating the exchange term by parts gives

\[
-2A\nabla^2\mathbf m=M\mathbf H_\perp,\qquad \partial_n\mathbf m=0\ \text{on the faces}.
\tag{36}
\]

Integrated over the cube, the left side vanishes because of the boundary condition. A solution therefore requires the mean of \(\mathbf H_\perp\) to be zero. Equation (22) guarantees this for every \(\mathbf u\), since the mean field is parallel to \(\mathbf M\).

Products of cosines with wave vectors \(\mathbf k=(\pi/L)(p,q,r)\), where \(p,q,r\) are non-negative integers, satisfy the boundary condition. Normalize them to unit mean square, and let \(\mathbf h_{\mathbf k}\) and \(\mathbf m_{\mathbf k}\) be the coefficients of \(\mathbf H_\perp\) and \(\mathbf m\). Then (36) gives \(\mathbf m_{\mathbf k}=M\mathbf h_{\mathbf k}/(2Ak^2)\). Multiplying (36) by \(\mathbf m\) and integrating shows that at the minimum the exchange term is half the size of the field term, so

\[
W_{\min}=-\frac12\int_V M\mathbf H_\perp\!\cdot\mathbf m\,d^3r
=-\frac{M^2V}{4A}\sum_{\mathbf k\ne0}\frac{|\mathbf h_{\mathbf k}|^2}{k^2}.
\tag{37}
\]

Since \(\mathbf h_{\mathbf k}\propto M\) and \(k\propto1/L\), the energy gain relative to \(2\pi M^2V\) grows as \((L/\ell)^2\), with the exchange length

\[
\ell=\sqrt{\frac{A}{2\pi M^2}}=5.69\ \text{nm}.
\tag{38}
\]

Uniform magnetization is thus the limit of a cube small compared with \(\ell\). The 15 nm cube is not in that limit, but its tilt is still small: for \(\mathbf u\) along \([001]\) the root-mean-square tilt is about \(2.5^\circ\), and the energy gain is 0.045 eV. The magnetization flares outward near the top edges and converges near the bottom ones, following the sideways field described by (26).

The gain depends on direction even though the uniform energy does not. In (37), \(|\mathbf h_{\mathbf k}|^2\) is the squared full field coefficient minus the square of its component along \(\mathbf u\). After summation the first part is quadratic in \(\mathbf u\), and cubic symmetry makes it constant, by the argument that led to (21). The second part is quartic. The half-turns exclude odd powers of the components of \(\mathbf u\), and the \(120^\circ\) turn makes the remaining coefficients equal. Because \(u_x^4+u_y^4+u_z^4=1-2s\), with \(s\) defined below, the form that remains is

\[
-W_{\min}=\alpha+\beta s,\qquad s=u_x^2u_y^2+u_y^2u_z^2+u_z^2u_x^2 .
\tag{39}
\]

The calculated gains are 0.0452 eV along \([001]\), 0.0311 eV along \([110]\) and 0.0264 eV along \([111]\), where \(s=0,\tfrac14,\tfrac13\). At this order the edges of the cube are the preferred directions. The path from one edge direction to another through \([110]\) costs 0.014 eV, about half of \(kT\) at 300 K.

This directional energy is only a leading-order estimate. Equation (35) omits two terms quadratic in \(\mathbf m\). One comes from the shortening of the component along \(\mathbf u\). For \(\mathbf u\) along \(z\) it equals \(-2\pi M^2\int N_{zz}m^2d^3r\), and \(N_{zz}\) lies between zero and one because it is a solid angle divided by \(4\pi\). The other is the magnetostatic energy of the tilt itself. It is not negative, by the argument of (16). It is also at most \(2\pi M^2\int m^2d^3r\), because the same argument gives \(\int B^2d^3r=4\pi\int\mathbf B\cdot\delta\mathbf M\,d^3r\ge0\) for the field of \(\delta\mathbf M=M\mathbf m\).

For \(\mathbf u\) along an edge, the sum of the two terms therefore has magnitude at most \(2\pi M^2\int m^2d^3r\). Evaluated with the leading-order tilt, this is 34 percent of the \([001]\) gain, or about 0.016 eV. That is more than the 0.014 eV between \([001]\) and \([110]\), so this bound alone cannot confirm the size of the directional energy or the preferred direction. It is a worst case: the two omitted terms have opposite signs and partly cancel, so it does not indicate that the preference is reversed. Settling the matter requires minimizing the energy with both terms kept.

### Relation to real memory cells

The free layer of a perpendicular magnetic tunnel junction is usually a film a few nanometres thick or less, and often much wider than it is thick. The 15 and 20 nm heights used here are far from that case. They correspond to the less usual design in which a narrow pillar is held by its shape. In the thin film, shape favours magnetization in the plane, and interface anisotropy must overcome it.

For a CoFeB–MgO interface that anisotropy is roughly 1 erg/cm², ten times the trial value above. On a \(15\times15\) nm base it would amount to about 1.4 eV, more than the whole shape barrier of the pillar. For a pillar with such an interface, leaving it out would not be a small approximation. The 20 nm height applies to a square permalloy pillar without interface anisotropy, without stray field from neighbouring layers, and with coherent reversal of a strictly uniform magnetization, the tilt of the previous section being neglected. A reversal that begins at one end could have a different barrier, which has not been calculated here.

The calculated values quoted in both halves are in the numerical output below or follow from the stated numbers by short arithmetic.

## Computed values

```
TRACE RULE, lopsided egg (dimensionless)
inside: Nxx, Nyy, Nzz = 0.3268, 0.2533, 0.4199
inside: trace = 1.00000
outside: Nxx, Nyy, Nzz = -0.0175, 0.0038, 0.0137
outside: trace = 0.00000 (magnitude)
BOX with edges 1.0, 1.3, 2.1 (averaged factors)
along 1.0, 1.3, 2.1 = 0.44407, 0.34488, 0.21105
sum = 1.00000000
CUBE (dimensionless)
averaged factor from face charges = 0.33333333
averaged Nxx, Nyy, Nzz from sample points = 0.3333, 0.3333, 0.3333
Nzz at centre = 0.33333
Nzz just inside centre of z face = 0.56409
Nxx at the same place = 0.21795
Nzz averaged over midplane z=0 = 0.25873
EXAMPLE: permalloy cube, rough typical inputs
M = 800 emu/cm^3
A = 1.3e-06 erg/cm
edge L = 15 nm
exchange length = 5.69 nm
4 pi M = 10053 Oe
mean field along M = -3351 Oe
mean field converted = -266.7 kA/m
field at face centre, M along z = -5671 Oe
1 nm from three faces: Nzz = 0.33333
1 nm from three faces: Nxz = -0.19529
sideways Hx there, M along z = 1963 Oe
magnetostatic self-energy = 2.824 eV
kT at 300 K = 0.02585 eV
PILLAR on the same square base
barrier wanted, 40 kT = 1.034 eV
height needed = 20.00 nm
averaged Nz, Nx = 0.2723, 0.3639
same barrier over kT at 358 K = 33.5
EFFECTS LEFT OUT of the uniform perfect cube
rms tilt, M along [001] = 2.46 degrees
energy gain by tilt, [001] = 0.0452 eV
energy gain by tilt, [110] = 0.0311 eV
energy gain by tilt, [111] = 0.0264 eV
bound on terms dropped in [001] gain = 34 percent
barrier from 0.5 nm extra height = 0.0953 eV
the same over kT at 300 K = 3.69
crystal anisotropy K1 (rough) = 3000 erg/cm^3
K1 times volume = 0.0063 eV
interface anisotropy (trial) = 0.1 erg/cm^2
times base area = 0.1404 eV
```
